\section*{Misfit-line density and threading density in a relaxed film}

\section{What relaxation counts}

\textbf{Q.} I have a copper film with its (001) plane parallel to the substrate. It is 500 nm thick, with an initial misfit strain of 0.5\%. If it relaxes completely, it must contain a dense grid of misfit dislocations. Dislocations cannot end inside a crystal, so their ends must run up through the film as threads. I conclude that complete relaxation fixes a high threading density. Is that wrong?

\textbf{A.} The grid is dense, and a misfit line that stops inside the film area does need a thread at that end, unless it turns a corner at the interface and continues in the perpendicular direction, joins other lines at a node, or runs down into the substrate instead of up through the film. The conclusion fails because, for a given type of misfit dislocation, relaxation fixes the total length of line, while threads count its ends. Let us first find the length.

Take the misfit $f$ as positive for a film in tension; for compression all strains change sign. Let $\delta$ be the mean plastic strain that removes misfit, so the remaining elastic strain is $\varepsilon=f-\delta$. There are two perpendicular families of interface lines. Each has linear density $\rho$, meaning lines per unit distance across them. This is also line length per unit area: a square of side $S$ crossed by $\rho S$ lines contains length $\rho S^2$.

\textbf{Q.} How much strain does one line remove in copper?

\textbf{A.} Consider a line along $\mathbf t=[110]/\sqrt2$, with slip-plane normal $\mathbf n=[1\bar11]/\sqrt3$ and Burgers vector $\mathbf b=(a/2)[10\bar1]$, where $a$ is the lattice parameter. The in-plane direction across the line is $\mathbf m=[1\bar10]/\sqrt2$. Then
\begin{align}
b&=\frac{a}{\sqrt2},\qquad
\frac{\mathbf b\cdot\mathbf t}{b}=\frac12,\\
b_e&\equiv\mathbf b\cdot\mathbf m=\frac{a}{2\sqrt2}=\frac b2,\qquad
\mathbf n\cdot\mathbf m=\sqrt{\frac23}.
\end{align}
This is a 60-degree dislocation, and $b_e$ is the part of its Burgers vector that relieves misfit.

A thread that lays length $\ell$ sweeps a slip area $\ell h/\sin\phi$ in a film of thickness $h$, where $\phi$ is the angle between slip plane and interface. Since $\cos\phi=\mathbf n\cdot\hat{\mathbf z}=1/\sqrt3$, we have $\sin\phi=\sqrt{2/3}=\mathbf n\cdot\mathbf m$. Plastic strain is slip times swept area divided by volume. For film area $A$, the component across the line is
\begin{equation}
\delta_{mm}=(\mathbf b\cdot\mathbf m)(\mathbf n\cdot\mathbf m)
\frac{\ell h/\sin\phi}{Ah}=b_e\frac{\ell}{A}.
\end{equation}
Summing over one family replaces $\ell/A$ by $\rho$. Hence
\begin{equation}
\delta=b_e\rho,\qquad \rho_{\rm full}=\frac{f}{b_e}.
\label{eq:rho}
\end{equation}

I assume that the eight available slip systems are used equally. Each line direction then has two mirror-related slip planes and, on each, two Burgers vectors with opposite components along the line. These pairs cancel the shear strains. What remains is equal strain $b_e\rho$ along both in-plane axes and $-2b_e\rho$ along the normal, because slip conserves volume.

With $b_e=0.1278$ nm,
\begin{equation}
\rho_{\rm full}=\frac{0.005}{0.1278\ {\rm nm}}
=3.91\times10^5\ {\rm cm^{-1}},
\end{equation}
so the spacing $p=1/\rho_{\rm full}$ is 25.6 nm. Equation~\eqref{eq:rho} is first order in $f$. Counting unmatched lattice planes, with spacing $b_e$ in the film and $b_e(1+f)$ in the substrate, gives
\begin{equation}
\frac1{b_e}-\frac1{b_e(1+f)}=\frac{f}{b_e(1+f)},
\end{equation}
which differs from it by about 0.5\% of its value.

\section{From line length to line ends}

\textbf{Q.} A spacing of 25.6 nm sounds like at least one thread in every small square of the grid. Where would that estimate go wrong?

\textbf{A.} It chooses a segment length without saying so. Suppose the misfit lines are interior half-loops: each has a segment at the interface and two threads rising to the surface. Let the segment lengths be $L_i$, with number average $\langle L\rangle$, and let $n_s$ be the number of segments per area, both families included. The total line length per area is $2\rho$, so
\begin{equation}
2\rho=\frac1A\sum_iL_i=n_s\langle L\rangle,
\qquad n_s=\frac{2\rho}{\langle L\rangle}.
\end{equation}
Two threads per segment give the areal thread density
\begin{equation}
N=2n_s=\frac{4\rho}{\langle L\rangle}
=\frac{4\delta}{b_e\langle L\rangle}.
\label{eq:N}
\end{equation}

Your estimate corresponds to segments only a few spacings long. For $L=2p=2/\rho$, Eq.~\eqref{eq:N} becomes $N=2\rho^2$, which is $3.1\times10^{11}$ cm$^{-2}$ here. Now hold $\rho$ and the full relaxation fixed, and change only the length:
\begin{center}
\begin{tabular}{ll}
$L$ & $N$ (cm$^{-2}$)\\
1 $\mu$m & $1.6\times10^{10}$\\
100 $\mu$m & $1.6\times10^{8}$\\
1 cm & $1.6\times10^{6}$
\end{tabular}
\end{center}
For the second row the arithmetic is $4(3.91\times10^5\ {\rm cm^{-1}})/(10^{-2}\ {\rm cm})$. From first row to last, $N$ falls by $10^4$ while the strain removed stays the same.

\textbf{Q.} Would a few very long lines be enough to bring the average down to a low thread density?

\textbf{A.} Not if many short ones remain. Take 99 segments of 1 $\mu$m and one of 100 $\mu$m. The long one supplies about half of the length, but the number average is $199/100=1.99$ $\mu$m, and 198 of the 200 threads belong to short segments. Low $N$ requires that short segments be few per unit area, or that their ends be removed.

One way to remove ends is for two collinear segments with the same Burgers vector to join. Their facing threads annihilate. Two threads disappear, but no misfit length is lost. Equation~\eqref{eq:N} still holds, with the joined segment counted as one.

\section{Threads that were there before}

\textbf{Q.} Suppose no half-loops form, and the film merely inherits threads from the substrate. Can those relax it without multiplying?

\textbf{A.} Yes, if they can glide far enough. An inherited thread whose Burgers vector is inclined to the interface bends over there and leaves one misfit segment behind it. Threads with either of the two Burgers vectors lying in the (001) plane feel no resolved stress, and $N$ below counts only the driven ones. If its mean glide path is $\lambda$, then $N$ threads per area lay length $N\lambda$ per area, shared by two families:
\begin{equation}
2\rho=N\lambda,\qquad N=\frac{2\rho}{\lambda}.
\label{eq:glide}
\end{equation}
This agrees with Eq.~\eqref{eq:N}, because a half-loop has two threads, each travelling $\lambda=L/2$. During the glide $\rho$ grows in proportion to $\lambda$ while $N$ stays constant, as long as no thread is created or lost.

For a supply of $10^6$ threads per cm$^2$, full relaxation needs
\begin{equation}
\lambda=\frac{2(3.91\times10^5\ {\rm cm^{-1}})}
{10^6\ {\rm cm^{-2}}}=0.78\ {\rm cm}.
\end{equation}
The low density is paid for by a long path.

\textbf{Q.} My sample is a square coupon, 2 cm on a side. Some threads would run out of film before travelling that far.

\textbf{A.} They then leave at the edge, and their misfit lines stay. Let the side be $W$, parallel to one line family and perpendicular to the other. Suppose half-loops start uniformly over the area and each thread can glide a distance $\lambda\le W$ unless it meets an edge. For a starting point $x$, the arm towards $x=W$ has length $\min(\lambda,W-x)$. Its mean is
\begin{align}
\langle\ell\rangle
&=\frac1W\left[\int_0^{W-\lambda}\lambda\,dx
+\int_{W-\lambda}^{W}(W-x)\,dx\right]\nonumber\\
&=\frac1W\left[\lambda(W-\lambda)+\frac{\lambda^2}{2}\right]
=\lambda\left(1-\frac{\lambda}{2W}\right).
\label{eq:arm}
\end{align}
The other arm has the same mean, so a line has mean length $2\langle\ell\rangle$. There are $2\rho/(2\langle\ell\rangle)$ lines per area. A given thread remains inside if $x<W-\lambda$, which has probability $1-\lambda/W$. With two threads per line,
\begin{equation}
N=\frac{2\rho}{2\langle\ell\rangle}\,
2\left(1-\frac{\lambda}{W}\right)
=\frac{2\rho(1-\lambda/W)}
{\lambda[1-\lambda/(2W)]}.
\label{eq:edge}
\end{equation}
Here $\rho$ is the coupon average. For $\lambda<W$ the lines are sparser near the edges than in the middle, so the film can be fully relaxed only on average. The middle then holds more line than full relaxation needs, $4/3$ of it at $\lambda/W=0.5$. The stress there would reverse before that point, so the values below are geometric counts for one common range. For $\lambda\ll W$ this returns to Eq.~\eqref{eq:glide}. At $\lambda=W$ it gives zero.

At fixed average $\rho$, the result is $3.7\times10^6$ cm$^{-2}$ for $\lambda/W=0.1$, $5.2\times10^5$ cm$^{-2}$ for 0.5, and $7.9\times10^4$ cm$^{-2}$ for 0.9. For $\lambda\ge W$ every line crosses the whole coupon, and full geometric relaxation coexists with no remaining threads.

\textbf{Q.} And my inherited threads? Does loss at the edges stop them before the job is done?

\textbf{A.} Suppose they are spread uniformly and equal numbers glide in each of the four in-plane directions. Equation~\eqref{eq:arm} then applies to each thread, and the mean path must reach 0.782 cm. Writing $x=\lambda/W$ with $W=2$ cm,
\begin{equation}
2x\left(1-\frac x2\right)=0.782
\quad\Longrightarrow\quad
x^2-2x+0.782=0.
\end{equation}
The root below one is $x=1-\sqrt{0.218}=0.53$. The supply is sufficient on average, and the fraction left inside is $1-x=0.47$, or about $4.7\times10^5$ cm$^{-2}$. This needs all $10^6$ threads per cm$^2$ to be driven. If they were spread evenly over the six Burgers vectors, only $6.7\times10^5$ would glide. They would need a mean path of 1.17 cm, more than the limit $W/2=1$ cm, and could give at most 85\% relaxation. With one common range, however, the centre receives 128\% of the line density for full relaxation, more than the stress can drive, and the edges receive 68\%, so relaxation is not complete everywhere. For uniform full relaxation, $\rho W$ lines must reach each of the four edges, and each arrival is the exit of one thread. That takes $4\rho/W=7.8\times10^5$ threads per cm$^2$ and leaves $2.2\times10^5$. The mean path is the same, but the threads no longer share one range.

\textbf{Q.} Then could one thread relax the whole coupon?

\textbf{A.} Not without multiplying. A thread gliding on one plane lays at most one line of length $W$. Each family needs $\rho W$ such lines, so the coupon needs $2\rho W=1.6\times10^6$ in all, or $2\rho/W=3.9\times10^5$ per cm$^2$. That number is small beside the $10^{10}$ or $10^{11}$ per cm$^2$ that go with short segments. The number of lines laid during relaxation must also be kept apart from the number of threads present afterwards, which can be zero.

\section{When line density does matter}

\textbf{Q.} A thread travelling 0.78 cm must cross an enormous number of perpendicular misfit lines. Surely some will stop it.

\textbf{A.} That is the main weakness of the long-glide picture, and it restores a connection between $N$ and $\rho$. Let each crossing stop a thread with independent probability $q\ll1$. The mean number of crossings up to and including the stopping one is
\begin{equation}
\sum_{k=1}^{\infty}kq(1-q)^{k-1}
=\frac{q}{[1-(1-q)]^2}=\frac1q.
\end{equation}
The sum follows from differentiating the geometric series. With crossings a distance $1/\rho$ apart, $\lambda\simeq1/(q\rho)$. If blocking, rather than edges or annihilation, ends the glide, Eq.~\eqref{eq:glide} gives
\begin{equation}
N=\frac{2\rho}{\lambda}=2q\rho^2.
\label{eq:block}
\end{equation}

At full relaxation, $q=10^{-5}$ gives a path of 0.26 cm and $N=3.1\times10^6$ cm$^{-2}$. For $q=10^{-3}$ the path is 26 $\mu$m and $N=3.1\times10^8$ cm$^{-2}$. In this estimate a mean path of 0.78 cm requires $q=p/\lambda\simeq3\times10^{-6}$. These estimates use the final line spacing throughout. Early in relaxation the perpendicular lines are farther apart, so a thread then meets fewer of them. If stopped threads stay stopped, adding them up as the lines are laid, $dN=2\,d\rho/\lambda=2q\rho\,d\rho$, gives $N=q\rho^2$, half the estimate above. The mean path at given $q$ is then twice as long, so a path of 0.78 cm requires $q\simeq7\times10^{-6}$ instead. These values are for an unbounded film. In the 2 cm coupon the edges also end paths: using the coupon-average line density, $q=7\times10^{-6}$ gives only about 75\% relaxation from $10^6$ threads per cm$^2$, and full average relaxation needs $q\simeq2\times10^{-6}$.

Your belief thus has a conditional form: with fixed $q$ and blocking in control, more misfit lines do mean more threads. The coefficient $q$ is still not set by the misfit alone.

\section{How complete is complete?}

\textbf{Q.} So far you have let $\delta$ reach $f$. Does the driving force last that long?

\textbf{A.} Not quite. Misfit lines cost energy, so equilibrium leaves some elastic strain. In the film, zero normal stress requires $2C_{12}\varepsilon+C_{11}\varepsilon_z=0$. The in-plane stress is therefore
\begin{equation}
\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_z
=M\varepsilon,\qquad
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.
\end{equation}
Two equal in-plane stresses store energy $\frac12(2\sigma\varepsilon)h=M\varepsilon^2h$ per area.

For the line energy I use isotropic elasticity with shear modulus $\mu$ and Poisson ratio $\nu$. At distance $r$ on the slip plane, the shear stress is $\mu b_\perp/[2\pi(1-\nu)r]$ for the edge part and $\mu b_s/(2\pi r)$ for the screw part. Half of stress times slip, integrated over $r$, gives $K\ln(r_{\rm out}/r_{\rm in})$. For $b_\perp=\sqrt3\,b/2$ and $b_s=b/2$,
\begin{equation}
K=\frac{\mu}{4\pi}\left[\frac{3b^2}{4(1-\nu)}+\frac{b^2}{4}\right]
=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)}.
\end{equation}
I assume that the Burgers components that do not relieve misfit cancel within each short group of neighbouring lines. Since $p\ll h$, neighbouring lines then limit the field at a distance of order $p$. With random signs, part of the field would reach a distance of order $h$, and both the line energy and the residual strain would be larger. I take the energy per length as $K[\ln(p/b)+1]$, where the constant 1 is an estimate for core and cutoff. With $p=b_e/\delta$ and total line length $2\delta/b_e$ per area,
\begin{align}
E&=M(f-\delta)^2h+\frac{2\delta K}{b_e}
\left[\ln\frac{b_e}{\delta b}+1\right],\\
\frac{dE}{d\delta}&=-2M(f-\delta)h
+\frac{2K}{b_e}\left[\ln\frac{b_e}{\delta b}+1\right]
-\frac{2K}{b_e}=0.
\end{align}
The last two constants cancel, leaving
\begin{equation}
\varepsilon_{\rm res}=\frac{K\ln(p/b)}{Mb_eh}.
\end{equation}
With $K=0.385$ nN, $M=114.7$ GPa and $p/b=100$, this is
\begin{equation}
\frac{0.385\times4.61}{114.7\times0.1278\times500}
=2.4\times10^{-4}.
\end{equation}
The film is therefore about 95\% relaxed at equilibrium in this model. The figure depends on the cutoffs. Summing the isotropic fields of a regular array whose non-relieving components cancel within groups of four lines, with a core radius between $b$ and $b/4$, gives a residual of $1.6$ to $2.3\times10^{-4}$, or 95 to 97\% relaxation. At fixed $L$, $N$ is lower by the same 5\%. This is minor beside the factors of 100 from segment length or blocking. The residual falls roughly as $1/h$, so without lattice friction full relaxation is a thick-film limit.

\textbf{Q.} How far would you trust these figures for real copper?

\textbf{A.} The lattice parameter and elastic constants are rough typical values for copper; the substrate is a model. A misfit of 0.5\% is mild: copper on nickel has roughly 2.5\%, in compression, and would need about five times as many lines. Centimetre segments are an optimistic extreme for a metal film, since each has about $4\times10^5$ crossings. At a crossing only the later line has to pass the other, so its threads must pass about $2\times10^5$ lines on average. Grain boundaries, twins and dislocation reactions also interrupt glide. Uninterrupted glide is the assumption most exposed to failure, and raising $q$ from $10^{-5}$ to $10^{-3}$ multiplies $N$ by 100.

Threads also obstruct one another. A common estimate of the shear stress this adds is $\alpha\mu b\sqrt N$, with $\alpha\approx0.3$. At $N=1.6\times10^{10}$ cm$^{-2}$ it corresponds to about 0.11\% strain, a fifth of the misfit, and it grows as $\sqrt N$. The densities given earlier for short segments are therefore geometric counts at full relaxation; a real film with so many threads would probably stop relaxing sooner.

The remaining corrections are each smaller than this 0.11\%, though not always smaller than the obstruction at lower $N$. Copper is elastically anisotropic. Putting its two cubic shear moduli, 23.5 and 75 GPa, into $K$ at fixed $\nu$ moves the residual strain between 0.010\% and 0.033\%; this shows sensitivity and does not bound the anisotropic answer. For lattice friction $\tau$, the resolved stress is $\sigma(\mathbf b\cdot\mathbf m/b)(\mathbf n\cdot\mathbf m)=M\varepsilon/\sqrt6$, so glide needs an extra strain of about $\sqrt6\,\tau/M$. A chosen friction of 5 MPa gives 0.011\%. A chosen expansion difference of $5\times10^{-6}$ K$^{-1}$ over 100 K of cooling adds or removes 0.05\% strain, one tenth of the initial misfit. If glide accommodates it, $\rho$ changes by about 10\%, and so does $N$ at fixed $L$. The numerical output lists these values.

\textbf{Q.} If I measure the strain and find the film nearly relaxed, what may I say about its threads?

\textbf{A.} From the strain you can infer $\rho$, given the initial misfit and the Burgers vectors. To obtain $N$ you also need the final segment lengths, with joined segments counted as one, the number of threads each segment still has, and the number of inherited threads that never glided. Without that information, a relaxed film may have many threads or few.

\section*{Computed results}
\begin{verbatim}
INPUTS: rough Cu values and chosen film parameters
Cu lattice parameter: 0.3615 nm
Cu C11, C12, C44: 168, 121, 75 GPa
Initial misfit strain: 0.500 %
Film thickness: 500 nm
Coupon side: 2.0 cm
MISFIT LINES
Burgers vector length: 0.2556 nm
In-plane edge component: 0.1278 nm
Line density per family at full relaxation: 3.912e+05 /cm
Line spacing at full relaxation: 25.56 nm
THREADS AT THE SAME FULL RELAXATION (interior half-loops)
Segment length two line spacings: N = 3.061e+11 /cm2
Segment length 1 micrometre: N = 1.565e+10 /cm2
Segment length 100 micrometres: N = 1.565e+08 /cm2
Segment length 1 cm: N = 1.565e+06 /cm2
Available substrate threads: 1.0e+06 /cm2
Glide path each of them needs: 0.782 cm
EDGE LOSS IN THE COUPON (same mean line density)
Arm range/coupon side 0.1: N = 3.706e+06 /cm2
Arm range/coupon side 0.5: N = 5.216e+05 /cm2
Arm range/coupon side 0.9: N = 7.903e+04 /cm2
Arm range/coupon side 1.0: N = 0.000e+00 /cm2
Full-width lines laid per area: 3.912e+05 /cm2
Total full-width lines, both families: 1.565e+06
BLOCKING BY CROSSING LINES
q = 1e-05: path 2556.2 um, N = 3.061e+06 /cm2
q = 1e-04: path 255.6 um, N = 3.061e+07 /cm2
q = 1e-03: path 25.6 um, N = 3.061e+08 /cm2
OTHER NEGLECTED EFFECTS
Biaxial modulus of Cu(001): 114.7 GPa
Average shear modulus: 54.4 GPa; Poisson ratio: 0.324
Line-energy coefficient K: 0.3847 nN
Residual strain, force-balance formula: 0.0242 %
Residual strain, energy minimum: 0.0244 %
Relaxed fraction at energy minimum: 95.11 %
Cubic shear moduli: 23.5 and 75.0 GPa
Residual with these moduli: 0.0104 to 0.0333 %
Chosen friction stress: 5.0 MPa
Friction strain threshold: 0.0107 %
Chosen expansion difference: 5.0e-06 /K
Chosen cooling interval: 100 K
Thermal mismatch strain: 0.0500 %
Thermal strain/initial misfit: 10.0 %
\end{verbatim}
